\section*{Supercell energy with a point countercharge at the body centre}

\section{Problem}

A point defect of charge $q=Ze$ is calculated in a cubic supercell of side $L$, repeated periodically. The cell must be neutral, since otherwise its electrostatic energy diverges. One remedy is a uniform background of total charge $-q$ per cell. Here the background is replaced by a point charge $-q$ at the body centre, and the defect sits at the corner.

The host is treated as a uniform, isotropic, linear dielectric of relative permittivity $\varepsilon$. The average macroscopic field is zero, as in a calculation with a periodic potential. Self-energies, including the local polarisation energy of each charge, are taken as independent of $L$ and left out. The energy is therefore zero when all charges are infinitely far apart.

\begin{enumerate}
\item Does the replacement remove the part of the energy that varies as $1/L$?
\item What is this part, in terms of the caesium chloride Madelung constant, and how large is it for an ionised arsenic donor, $\mathrm{As}^+$, in a 216-atom silicon cell?
\item How does it compare with the uniform background?
\end{enumerate}

For silicon take the rough values $\varepsilon=11.7$ and lattice constant $a=0.543$ nm. The 216-atom cell has $L=3a=1.629$ nm.

\section{First estimate by scaling}

The model contains one charge magnitude, one permittivity and one length. The only energy they can form is $q^2/(4\pi\varepsilon_0\varepsilon L)$ times a number, so the $1/L$ term can vanish only if that number is zero. Nothing in the geometry suggests this: the nearest neighbours of each charge are unlike charges, at the distance
\begin{equation}
d=\sqrt{(L/2)^2+(L/2)^2+(L/2)^2}=\frac{\sqrt3}{2}L=1.4108\ \text{nm}.
\end{equation}
Counting one attractive pair per cell gives
\begin{equation}
E_{\rm est}=-\frac{e^2}{4\pi\varepsilon_0\varepsilon d}
=-\frac{1.43996\ \text{eV nm}}{11.7\times1.4108\ \text{nm}}=-0.087\ \text{eV}.
\end{equation}
The sign and the power of $L$ should be right. The number in front needs the whole lattice.

\section{Exact solution within the model}

\subsection{Reduction to the Madelung constant}

Corners and body centres of a cubic lattice, carrying opposite charges, form the caesium chloride structure. Its Madelung constant $M$, referred to the nearest-neighbour distance, is defined by the potential at a positive site due to all other charges,
\begin{equation}
\phi_+=-\frac{Mq}{4\pi\varepsilon_0\varepsilon d},
\end{equation}
with the average potential set to zero. Shifting the lattice by half a body diagonal and reversing all charges reproduces it, so $\phi_-=-\phi_+$. Each pair must be counted once, which gives the factor $\tfrac12$ in the energy per cell:
\begin{equation}
E_{\rm pt}=\tfrac12\left(q\phi_+-q\phi_-\right)=q\phi_+
=-\frac{Mq^2}{4\pi\varepsilon_0\varepsilon d}.
\label{eq:main}
\end{equation}
A constant added to $\phi$ would cancel in the bracket. With $d=\sqrt3L/2$,
\begin{equation}
E_{\rm pt}=-M_L W,\qquad M_L=\frac{2M}{\sqrt3},\qquad
W=\frac{q^2}{4\pi\varepsilon_0\varepsilon L}.
\end{equation}

\subsection{Calculation of the constant}

Replace each point charge by a Gaussian of the same total charge and width $\sigma=sL$, whose Fourier transform is $\pm q\,e^{-\sigma^2G^2/2}$. The allowed wave vectors are $\mathbf G=(2\pi/L)(h,k,l)$. The body centre contributes the phase $e^{-i\pi(h+k+l)}=(-1)^{h+k+l}$, so the Fourier coefficients of the charge density are
\begin{equation}
\rho_{\mathbf G}=\frac{q}{L^3}e^{-\sigma^2G^2/2}\left[1-(-1)^{h+k+l}\right].
\end{equation}
The bracket is 2 when $h+k+l$ is odd and 0 otherwise. Since $h^2$ and $h$ have the same parity, this selects odd $n^2=h^2+k^2+l^2$. Poisson's equation gives $\phi_{\mathbf G}=\rho_{\mathbf G}/(\varepsilon_0\varepsilon G^2)$, and with $G^2=4\pi^2n^2/L^2$ the energy per cell is
\begin{align}
\frac12\int_{\rm cell}\rho\phi\,d^3r
&=\frac{L^3}{2}\sum_{\mathbf G\neq0}\frac{|\rho_{\mathbf G}|^2}{\varepsilon_0\varepsilon G^2}
=\frac{q^2}{2\varepsilon_0\varepsilon L^3}\sum_{n^2\,\rm odd}
\frac{4e^{-\sigma^2G^2}}{G^2}\nonumber\\
&=\frac{q^2}{2\pi^2\varepsilon_0\varepsilon L}\sum_{n^2\,\rm odd}
\frac{e^{-4\pi^2s^2n^2}}{n^2}
=W\,\frac2\pi\sum_{n^2\,\rm odd}\frac{e^{-4\pi^2s^2n^2}}{n^2}.
\end{align}

This includes the self-energy of each Gaussian. For an isolated Gaussian the sum becomes an integral:
\begin{equation}
U=\frac12\int\frac{d^3G}{(2\pi)^3}\frac{q^2e^{-\sigma^2G^2}}{\varepsilon_0\varepsilon G^2}
=\frac{q^2}{4\pi^2\varepsilon_0\varepsilon}\int_0^\infty e^{-\sigma^2G^2}dG
=\frac{q^2}{4\pi\varepsilon_0\varepsilon}\,\frac{1}{2\sqrt\pi\,\sigma}.
\end{equation}
There are two Gaussians per cell, so $2U=W/(\sqrt\pi s)$ is subtracted.

What remains is the interaction of distinct Gaussians. For two of them at distance $r$, the same Fourier integral, done over angles, gives the point-charge result times
\begin{equation}
f(r)=\frac2\pi\int_0^\infty\frac{\sin Gr}{G}e^{-\sigma^2G^2}dG,\qquad
f'(r)=\frac{e^{-r^2/4\sigma^2}}{\sqrt\pi\,\sigma}.
\end{equation}
Since $f(0)=0$, integration gives $f(r)=\operatorname{erf}(r/2\sigma)$. For $s=0.12$ and $r=d$ the argument is $0.866/0.24=3.6$, and the departure from point charges changes the coefficient by less than $10^{-5}$. To that accuracy
\begin{equation}
-M_L=\frac2\pi\sum_{n^2\,\rm odd}\frac{e^{-4\pi^2s^2n^2}}{n^2}-\frac1{\sqrt\pi\,s}.
\label{eq:sum}
\end{equation}
The terms for $s=0.12$, with all vectors of equal length taken together, are:

\begin{center}
\begin{tabular}{rrr}
$n^2$ & vectors & term\\
1 & 6 & 3.398283\\
3 & 8 & 0.484500\\
5 & 24 & 0.279758\\
9 & 30 & 0.019992\\
11 & 24 & 0.004198\\
13 & 24 & 0.001139\\
17 & 48 & 0.000179\\
19 & 24 & 0.000026\\
21 & 48 & 0.000015
\end{tabular}
\end{center}

They add up to $4.18809$. Hence
\begin{equation}
-M_L=0.63662\times4.18809-4.70158=-2.03536,\qquad
M=\frac{\sqrt3}{2}M_L=1.76267.
\end{equation}

\subsection{The result for the donor}

The residual energy and the correction are
\begin{equation}
E_{\rm pt}=-1.76267\times0.08724\ \text{eV}=-0.1538\ \text{eV},\qquad
-E_{\rm pt}=+0.1538\ \text{eV}.
\end{equation}
The correction is added to the calculated cell energy. It removes the interaction between charges, but the countercharge's own $L$-independent energy in the host remains. That constant must be found separately before a formation energy is quoted. It cancels, at this order, between two defects of equal charge calculated in the same cell with the same countercharge.

\subsection{Why the zero-field condition matters}

The sum over point charges is conditionally convergent: its value depends on how the crystal is built up. Take first neutral cells with $+q$ at the centre and $-q/8$ at each of eight corners. They have no dipole. Summing $51^3$ such cells directly and forming $\tfrac12(q\phi_+-q\phi_-)$ near the middle gives $-2.03536\,W$, in agreement with Eq.~(\ref{eq:sum}).

Now take cells with just two charges, $+q$ at the origin and $-q$ at the body centre. Each has a dipole moment of magnitude $p=qd$, and a large cube of them has polarisation $\mathbf P=\mathbf p/L^3$. Let $\Phi$ be the potential of the same cube filled with unit charge density. The polarised cube has potential $-\mathbf P\cdot\nabla\Phi$, hence field $F_i=\sum_jP_j\,\partial_i\partial_j\Phi$. At the centre, cubic symmetry makes $\partial_i\partial_j\Phi$ proportional to $\delta_{ij}$, and $\nabla^2\Phi=-1/(\varepsilon_0\varepsilon)$ fixes its trace. Therefore $\mathbf F=-\mathbf P/(3\varepsilon_0\varepsilon)$. The field is produced by the dipoles themselves, so a factor $\tfrac12$ enters the extra energy per cell:
\begin{equation}
-\tfrac12\,\mathbf p\cdot\mathbf F=\frac{q^2d^2}{6\varepsilon_0\varepsilon L^3}
=\frac{4\pi}{6}\cdot\frac34\,W=\frac{\pi}{2}W.
\end{equation}
The expected coefficient is $-2.03536+\pi/2=-0.4646$, and the direct sum over $51^3$ two-charge cells gives $-0.4647$. A periodic potential has no average field, so the value $-2.03536$ applies to the supercell.

\subsection{The uniform background}

With one Gaussian per cell and a uniform background, all $\mathbf G\neq0$ contribute with $|\rho_{\mathbf G}|^2=(q^2/L^6)e^{-\sigma^2G^2}$, and one self-energy is subtracted. One further term is needed, because the Gaussian always overlaps the background. The potential of a point charge minus that of the Gaussian, integrated over all space, is the limit
\begin{equation}
\lim_{G\to0}\frac{q\left(1-e^{-\sigma^2G^2/2}\right)}{\varepsilon_0\varepsilon G^2}
=\frac{q\sigma^2}{2\varepsilon_0\varepsilon}.
\end{equation}
Multiplied by the background density $-q/L^3$ this is $-2\pi s^2W$, the change on going from Gaussian to point charge. Writing the energy as $E_{\rm uni}=-(\alpha/2)W$,
\begin{equation}
-\frac{\alpha}{2}=\frac1{2\pi}\sum_{n^2\neq0}\frac{e^{-4\pi^2s^2n^2}}{n^2}
-\frac{1}{2\sqrt\pi\,s}-2\pi s^2 .
\end{equation}
Evaluated with $s=0.08$ and $|h|,|k|,|l|\le24$, this gives $\alpha=2.83730$ and $\alpha/2=1.41865$. For the donor, $E_{\rm uni}=-0.1072$ eV.

\section{Comparison}

\subsection{Estimate against exact solution}

The scaling estimate has the right sign and power of $L$, but the exact magnitude is larger by the factor $M=1.76$: $0.154$ eV instead of $0.087$ eV. The estimate counted one attractive pair per cell. In the lattice each charge has eight unlike neighbours at $d$, and the repulsion between like charges and the more distant shells cancel most, but not all, of the additional attraction.

The answer to the first question is therefore no: the point countercharge leaves a $1/L$ energy. For $L=2a$, $3a$ and $4a$ the model gives:

\begin{center}
\begin{tabular}{rrrr}
atoms & $L$ (nm) & $E_{\rm pt}$ (eV) & $E_{\rm uni}$ (eV)\\
64 & 1.086 & $-0.2307$ & $-0.1608$\\
216 & 1.629 & $-0.1538$ & $-0.1072$\\
512 & 2.172 & $-0.1153$ & $-0.0804$
\end{tabular}
\end{center}

Eight times as many atoms only halve the energy. Reducing $|E_{\rm pt}|$ to $0.01$ eV by size alone would take $L\approx1.629\times15.4\approx25$ nm. At fixed $L$ the energy grows as $Z^2$, so a doubly charged defect has four times the residual energy.

\subsection{Point charge against uniform background}

At equal $L$, the point countercharge gives an energy larger in magnitude by the factor $2.03536/1.41865=1.4347$. To see why, add a uniform background to each of the two sublattices. The two backgrounds cancel, so nothing has changed, but the energy now separates:
\begin{equation}
-M_L=2\left(-\frac{\alpha}{2}\right)+(\alpha-M_L)=-2.83730+0.80194 .
\end{equation}
The countercharge brings an image energy of its own, equal to the defect's. The mutual term is positive: the body centre lies where the potential of the defect lattice with its background is below its average, and a negative charge placed there has positive energy. This recovers only part of the added image energy.

The point countercharge has an advantage at the next order. If the defect charge is a spherical Gaussian of width $\sigma\ll L$, $E_{\rm pt}$ changes only through the small overlap of tails, whereas with the uniform background the energy rises by $2\pi\sigma^2q^2/(4\pi\varepsilon_0\varepsilon L^3)$, as found above.

Incomplete screening at short distance shows the same contrast. Suppose the interaction of two charges acquires the additional part $(1-1/\varepsilon)\,q_1q_2e^{-r/\lambda}/(4\pi\varepsilon_0r)$, so that screening is absent as $r\to0$ and complete for $r\gg\lambda$. The integral of $e^{-r/\lambda}/r$ over space is $4\pi\lambda^2$. The interaction of the defect with the background contributes $-4\pi\lambda^2/L^3$ and that of the background with itself $+2\pi\lambda^2/L^3$. For $L\gg\lambda$, where the images do not contribute, the shift is
\begin{equation}
\Delta E_{\rm uni}=-\left(1-\frac1\varepsilon\right)
\frac{2\pi\lambda^2q^2}{4\pi\varepsilon_0L^3}.
\end{equation}
With a rough $\lambda=0.10$ nm this is $-0.0191$ eV in the 216-atom cell. For point countercharges the shift comes from the tails $e^{-d/\lambda}$; calculated with Gaussian charges of width $0.05$ nm, it is $-6.6\times10^{-6}$ eV, and for strict point charges $-5.2\times10^{-6}$ eV. For this $\lambda$ the point countercharge thus leaves a larger leading term, but one that accounts for nearly all of the finite-size energy in the model. The tails grow quickly with $\lambda$: at $0.20$ nm the shift for point countercharges is already about $-0.005$ eV.

\subsection{The model beside a real silicon cell}

The values of $\varepsilon$ and $a$ are typical of silicon, and the energies above are continuum estimates, not electronic-structure results. Their later digits serve only to check the arithmetic; for a real 216-atom cell the estimate is $E_{\rm pt}\approx-0.15$ eV. Among the effects estimated here, with the rough parameters chosen, the largest change in $E_{\rm pt}$ comes from the permittivity: if the $\varepsilon$ appropriate to the calculation is 10\% larger, $E_{\rm pt}$ moves by $+0.0140$ eV. This ranking depends on $\lambda$: at $\lambda=0.25$ nm the screening shift, about $-0.019$ eV, would be the larger. The elastic image energy of the donor alone is smaller than the cost of holding the cell at fixed volume, $B(\Delta V)^2/(2L^3)$, which, with a rough bulk modulus $B=98$ GPa and misfit volume $\Delta V=0.0020$ nm$^3$, is about $3\times10^{-4}$ eV. If the countercharge has an equal misfit of its own, the image energy at fixed cell volume is about $2.5$ times this figure, still below $10^{-3}$ eV. The charge state must also be stable. If the shallow orbitals were small compared with $d$, moving an electron from the countercharge region to the donor would cost the gap, less two shallow binding energies, plus the lost attraction: $1.1-2\times0.05+0.15=1.15$ eV. In fact effective-mass theory gives a shallow donor orbital in silicon radii of about 1.4 nm along the axis of its conduction-band valley and 2.4 nm across it. These are not small compared with $d$, so the binding energies of isolated centres do not apply in this cell. The figure is only a rough indication that the cost is of the order of the gap; a smaller calculated gap lowers it. In a lightly doped device the donors do not form this dense lattice, so the whole of $E_{\rm pt}$ is an artefact to be removed.

The continuum picture fails close to either charge, and the surroundings of the countercharge depend on the cell. In the 216-atom cell the body centre is an empty site, $0.235$ nm from the nearest silicon atom. For $L=2a$ and $L=4a$ the body centre is a whole lattice translation from the corner and coincides with an atomic site. The local energy of the countercharge then differs from that in the 216-atom cell, and the three cells cannot be placed on one $1/L$ line without removing that difference. If the countercharge actually captured a carrier, or drove a nonlinear response, this would also invalidate Eq.~(\ref{eq:main}) as a complete correction. The remaining numerical values are in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Shell table, Gaussian width s = sigma/L = 0.12
  n^2 =  1, vectors =  6, term = 3.398283
  n^2 =  3, vectors =  8, term = 0.484500
  n^2 =  5, vectors = 24, term = 0.279758
  n^2 =  9, vectors = 30, term = 0.019992
  n^2 = 11, vectors = 24, term = 0.004198
  n^2 = 13, vectors = 24, term = 0.001139
  n^2 = 17, vectors = 48, term = 0.000179
  n^2 = 19, vectors = 24, term = 0.000026
  n^2 = 21, vectors = 48, term = 0.000015
Self-energy term 1/(sqrt(pi) s) = 4.701580
Energy coefficient from table = -2.03536
CsCl Madelung constant M (nearest neighbour) = 1.76267
M_L = 2M/sqrt(3) = 2.03536
Direct sum, dipole-free cells = -2.03536
Direct sum, dipolar cells = -0.4647
Expected for dipolar cells = -0.4646
Simple cubic alpha = 2.83730, alpha/2 = 1.41865
alpha from direct sum = 2.83731
Mutual term alpha - M_L = 0.80194
Ratio point/uniform = 1.4347
e^2/(4 pi eps0) = 1.43996 eV nm
Rough permittivity = 11.7, lattice constant = 0.543 nm
64 atoms: L = 1.086 nm, E_point = -0.2307 eV, E_uniform = -0.1608 eV
216 atoms: L = 1.629 nm, E_point = -0.1538 eV, E_uniform = -0.1072 eV
512 atoms: L = 2.172 nm, E_point = -0.1153 eV, E_uniform = -0.0804 eV
Worked cell: L = 1.629 nm, d = 1.4108 nm
e^2/(4 pi eps0 eps d) = 0.08724 eV
Correction to add, point countercharge = 0.1538 eV
Body centre to nearest Si atom = 0.235 nm
Energy change if eps is 10% larger = 0.0140 eV
Rough screening length = 0.10 nm
Test charge width in screening model = 0.05 nm
Screening shift, point countercharge = -6.6e-06 eV
Screening shift, uniform background = -0.0191 eV
Rough bulk modulus = 98 GPa
Rough misfit volume = 0.0020 nm^3
Rough elastic image energy = 2.8e-04 eV
Rough gap = 1.1 eV, each binding energy = 0.05 eV
Rough electron transfer cost = 1.15 eV
\end{verbatim}
